\section*{Zero-phonon weight of a quantum-dot exciton coupled to one phonon mode, part 2}

What fraction of a quantum dot's optical line strength creates no net phonons at temperature $T$? In the single-level model, one exciton level couples linearly to a mode of quantum $\hbar\Omega$ through $\hbar\Omega\sqrt S\,(b+b^\dagger)$, with $[b,b^\dagger]=1$. The optical dipole does not depend on the phonon coordinate. The coupling lowers the exciton energy by $S\hbar\Omega$, where $S$ is the Huang--Rhys factor. The thermal occupation is $n=1/(e^{\hbar\Omega/k_BT}-1)$. A subscript $q$ or $\mathbf q$ marks the quantities of one mode among several.

The line shape is the spectrum divided by its photon-energy prefactor and normalized to unit area; $E$ is the photon energy. $W_p$ is the area of the line with net phonon number $p$ created, and $p$ has mean $S$ and variance $S(2n+1)$. Emission from a thermalized exciton has the same weights. The $W_p$ are the coefficients of $e^{-ip\Omega t}$ in
\begin{equation}
G(t)=\exp\bigl\{S\bigl[(n+1)(e^{-i\Omega t}-1)+n(e^{i\Omega t}-1)\bigr]\bigr\}.
\label{eq:g2}
\end{equation}
With $x=2S\sqrt{n(n+1)}$ and modified Bessel functions $I_p$, $W_0=e^{-S(2n+1)}I_0(x)$ and $W_{\pm1}=e^{-S(2n+1)}[(n+1)/n]^{\pm1/2}I_1(x)$.

For independent modes the line shapes are convolved. Modes of equal frequency act as one mode with
\begin{equation}
S=\sum_qS_q .
\label{eq:sumS}
\end{equation}
If the mode is instead a narrow band of undamped modes, $W_0$ is the area of the whole zero-phonon band. It consists of a sharp line of weight $e^{-S(2n+1)}$ and a pedestal of weight $e^{-S(2n+1)}[I_0(x)-1]$.

The numerical output at the end also lists earlier checks. The formula for $W_p$ was compared with diagonalization of the one-mode Hamiltonian. The hot test compares a sum over thermally populated levels with the limit $W_0\simeq1/\sqrt{4\pi Sn}$. At $S=1.2$, $n=0.8$, the narrow continuum is a Gaussian band of standard deviation $0.03\,\Omega$, and the 400 distinct modes have incommensurate frequencies and $S_q=S/400$.

\subsection{The Huang--Rhys factor of a polar dot}

Longitudinal optical (LO) phonons in a polar semiconductor have a weak dispersion at small wave vectors. If the dispersion is neglected, (\ref{eq:sumS}) applies and the single-mode model is justified. Let $\rho(\mathbf r)$ be the hole density minus the electron density, with Fourier transform $\rho_{\mathbf q}$, and write the coupling as
\begin{equation}
H_{\rm int}=\sum_{\mathbf q}M_q\left(\rho_{\mathbf q}b_{\mathbf q}+\rho_{\mathbf q}^*b_{\mathbf q}^\dagger\right).
\end{equation}
Completing the square in each mode lowers the energy by $M_q^2|\rho_{\mathbf q}|^2/\hbar\Omega$, which is $S_q\hbar\Omega$.

Electrostatics fixes $M_q$. In a medium of dielectric constant $\varepsilon$ and volume $V$, the charge distribution has the energy $(2\pi C/V\varepsilon)\sum_{\mathbf q}|\rho_{\mathbf q}|^2/q^2$, where $C=1.43996$~eV\,nm is the squared elementary charge divided by $4\pi\varepsilon_0$. With the lattice frozen, $\varepsilon=\varepsilon_\infty$; with the lattice relaxed, $\varepsilon=\varepsilon_s$. The difference must equal the lowering found above, mode by mode:
\begin{equation}
\frac{M_q^2}{\hbar\Omega}=\frac{2\pi C\kappa}{Vq^2},\qquad
\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.
\label{eq:mq}
\end{equation}
Replacing the sum by $V(2\pi)^{-3}\int4\pi q^2dq$ gives
\begin{equation}
S\hbar\Omega=\frac{C\kappa}{\pi}\int_0^\infty|\rho_q|^2dq .
\end{equation}

Take Gaussian densities proportional to $e^{-r^2/a_e^2}$ and $e^{-r^2/a_h^2}$. Then $\rho_q=e^{-q^2a_h^2/4}-e^{-q^2a_e^2/4}$. Using $\int_0^\infty e^{-cq^2}dq=\frac12\sqrt{\pi/c}$ for the two squares and the cross term,
\begin{equation}
S\hbar\Omega=\frac{C\kappa}{\sqrt{2\pi}}
\left[\frac1{a_e}+\frac1{a_h}-\frac{2\sqrt2}{\sqrt{a_e^2+a_h^2}}\right].
\label{eq:spolar}
\end{equation}
The bracket vanishes for $a_e=a_h$. The mean charge density of the exciton is then zero at every point, and in the single-level model it does not polarize the lattice. $S$ is thus a difference of nearly cancelling terms and is sensitive to the shapes of the wave functions.

\subsection{Worked example}

The material constants are rough values for CdSe: $\hbar\Omega=26$~meV, $\varepsilon_\infty=6.2$ and $\varepsilon_s=9.6$. The radii $a_e=3.0$~nm and $a_h=1.5$~nm are assumed, to give an $S$ large enough to illustrate the formula; they are not computed for a dot in ZnSe. If each carrier has a single isotropic effective mass, the electron and hole ground states in an infinitely deep spherical well without Coulomb attraction have the same density whatever the two masses are, and $S$ vanishes. Mixing of heavy and light holes makes the two densities differ somewhat. A dot with high barriers for both carriers comes close to this case and can have a much smaller $S$ than the example. Then $\kappa=0.05712$, the bracket in (\ref{eq:spolar}) is $0.15673$~nm$^{-1}$, and
\begin{align}
S\hbar\Omega&=\frac{1.43996\times0.05712\times0.15673}{\sqrt{2\pi}}~\text{eV}=5.143~\text{meV},\\
S&=5.143/26.0=0.1978 .
\end{align}
At 300~K, $n=0.5767$ and $x=0.3773$. The two factors are
\begin{equation}
e^{-0.1978\times2.1534}=0.6531,\qquad I_0(0.3773)=1.0359,
\end{equation}
so $W_0=0.677$. The results at three temperatures are:
\begin{center}
\begin{tabular}{rccc}
$T$ (K) & $e^{-S(2n+1)}$ & $I_0(x)$ & $W_0$\\
10 & 0.8205 & 1.0000 & 0.8205\\
77 & 0.8140 & 1.0008 & 0.8146\\
300 & 0.6531 & 1.0359 & 0.6766
\end{tabular}
\end{center}
For this dot the Bessel factor is a correction of 3.6\% at room temperature and is negligible at 77~K.

The first sidebands at 300~K are $W_1=0.2074$ and $W_{-1}=0.0758$. The ratio $W_1/W_0$ is 0.307. It tends to $S$ at low temperature, but at 300~K it is 1.55 times $S$, so it must not be read as $S$ without the thermal correction.

The sensitivity to $S$ at fixed $n$ follows by differentiating (\ref{eq:g2}) and collecting the constant term:
\begin{align}
\frac{\partial W_0}{\partial S}&=(n+1)W_{-1}+nW_1-(2n+1)W_0\nonumber\\
&=0.120+0.120-1.457=-1.22 .
\end{align}
An increase of $S$ by 20\%, or 0.04, lowers $W_0$ by about 0.05.

\subsection{Acoustic phonons}

Acoustic phonons shift the band edges through the volume strain. A longitudinal mode of frequency $vq$ in a crystal of mass density $\varrho$ has displacement amplitude $\sqrt{\hbar/(2\varrho Vvq)}$, and its strain amplitude is $q$ times this. The squared coupling is therefore
\begin{equation}
g_q^2=\frac{\hbar q}{2\varrho vV}\,D_q^2,\qquad
D_q=\xi_ce^{-q^2a_e^2/4}-\xi_ve^{-q^2a_h^2/4},
\end{equation}
where $\xi_c$ and $\xi_v$ are the shifts of the conduction and valence edges per unit strain. These modes form a continuum, so their sharp line has weight $e^{-A}$ with $A=\sum_qS_q(2n_q+1)$. Since $S_q=g_q^2/(\hbar vq)^2$ and $2n_q+1=\coth(\hbar vq/2k_BT)$,
\begin{equation}
A=\frac{\hbar}{4\pi^2\varrho v}\int_0^\infty\frac{q^3D_q^2}{(\hbar vq)^2}
\coth\frac{\hbar vq}{2k_BT}\,dq .
\end{equation}
Each mode contributes a variance $S_q(2n_q+1)$ in units of its squared quantum. The variance $\sigma^2$ of the acoustic line shape is thus the same integral without the denominator $(\hbar vq)^2$.

With the rough values $\varrho=5700$~kg/m$^3$, $v=3700$~m/s, $\xi_c=-2$~eV and $\xi_v=1$~eV, $A$ is 0.078 at 10~K and 2.09 at 300~K. The sharp fraction $e^{-A}$ falls from 0.92 to 0.12. At room temperature most of the zero-phonon line has become an acoustic band.

The total acoustic area is one, so convolution with it leaves the area of each LO band unchanged as long as the bands stay separate. At 300~K, $\sigma=1.6$~meV, which is small against half the LO quantum, 13~meV. In the single-level model, the value $W_0=0.68$ is therefore the area of a band a few meV wide. Its sharp part would carry about $0.65\times0.12=0.08$ if the LO modes form a narrow band of undamped modes as above. Level mixing, treated next, broadens the band further.

\subsection{Mixing with higher dot levels}

The model keeps one exciton level, but LO phonons also couple the $s$ state of each carrier to its $p$ states. For harmonic confinement $\psi_s\propto e^{-r^2/2a^2}$ and $\psi_{p_z}=(\sqrt2\,z/a)\psi_s$. Their transition density has the Fourier transform $i(q_za/\sqrt2)e^{-q^2a^2/4}$, obtained by differentiating that of $\psi_s^2$ with respect to $q_z$. With (\ref{eq:mq}) and the angular average $q_z^2\to q^2/3$, the total squared coupling to one $p$ orbital is
\begin{align}
g^2&=\hbar\Omega\,\frac{C\kappa}{\pi}\int_0^\infty\frac{q^2a^2}{6}\,e^{-q^2a^2/2}dq
=\frac{\hbar\Omega\,C\kappa}{6\sqrt{2\pi}\,a},
\end{align}
where $\int_0^\infty q^2e^{-q^2a^2/2}dq=\sqrt{\pi/2}/a^3$.

The $p$ level lies higher by $\Delta=\hbar^2/(m_{\rm eff}a^2)$. Creating a phonon costs $\Delta+\hbar\Omega$ and has the thermal factor $n+1$; absorbing one costs $\Delta-\hbar\Omega$ and has the factor $n$. To lowest order, the population of the three $p$ orbitals is
\begin{equation}
P_{\rm mix}=3g^2\left[\frac{n+1}{(\Delta+\hbar\Omega)^2}+\frac{n}{(\Delta-\hbar\Omega)^2}\right].
\end{equation}
For effective masses of 0.12 and 0.45 free-electron masses, the electron has $\Delta=70.6$~meV and $g=6.9$~meV, and the hole has $\Delta=75.3$~meV and $g=9.7$~meV. The summed mixing is 0.043 at 10~K and 0.18 at 300~K. These values leave out the Coulomb interaction between electron and hole. It couples the states with one carrier in a $p$ orbital and changes both their energies and their phonon couplings. The change is large: for equal spacings of 73~meV, attraction screened by $\varepsilon_s$ or $\varepsilon_\infty$ raises the relative-motion spacing to about 94 or 110~meV and lowers the mixing with the lowest $p$-like states at 300~K from 0.18 to about 0.11 or 0.09.

For the assumed radii, this is the largest correction to the band area among those estimated here. If only the optical dipole of the $s$--$s$ part of the state is kept, a rough estimate multiplies the absorption area $W_0$, measured against the unmixed $s$--$s$ strength, by $1-P_{\rm mix}$. The factor reduces the sidebands of the $s$--$s$ line as well, so at this order it does not change the zero-phonon share of the normalized emission from the lowest level. That changes 0.82 to about 0.79 at 10~K and 0.68 to about 0.56 at 300~K. The second change is several times the Bessel correction. These numbers count part of the effect only. The dipole also reaches the pair state with both carriers in $p$ orbitals. Phonon exchange between electron and hole admixes this state with an amplitude of order $g^2$, and its interference with the $s$--$s$ part changes the line strength at the same order as $P_{\rm mix}$. Levels above the $p$ shell are left out as well. With all harmonic levels and all dipoles kept to order $g^2$, still without Coulomb interaction, the relative loss of band strength is about 0.19 at 10~K and 0.46 at 300~K instead of 0.043 and 0.18; the second value is too large for lowest order to be trusted. The estimate fails altogether when $\Delta$ approaches $\hbar\Omega$, as it does in larger dots. A quantitative correction needs a calculation with several exciton levels.

The same coupling also shifts the line. In second order, each phonon present in the mode changes the transition energy by $-g^2[1/(\Delta+\hbar\Omega)+1/(\Delta-\hbar\Omega)]$, which is about $-1.6$~meV for the electron and $-2.9$~meV for the hole. At 300~K the phonon number of one mode has the standard deviation $\sqrt{n(n+1)}=0.95$. In this order the hole alone, with one such mode for each of its three $p$ orbitals, gives the band a width of about $\sqrt3\times0.95\times2.9\simeq5$~meV. This is an estimate of scale, since higher orders are not negligible at this coupling: treated exactly, the same four hole levels and three modes give about 3.5~meV within $\pm\hbar\Omega/2$ of the band centre. In this estimate the broadening exceeds the acoustic width, so it must be included when judging whether neighbouring LO bands stay separate.

\subsection{Emission intensity}

The rate of spontaneous photon emission carries a factor proportional to the cube of the photon energy. In the single-level model with a zero-phonon energy of 2.30~eV, it changes the zero-phonon share at 300~K from 0.677 to 0.681. To first order in $\hbar\Omega/E$ the total emission is multiplied by $1-3S\hbar\Omega/E=1-0.0067$, because the mean of $p$ is $S$. This accounts for the change. Photon counts per energy interval should be divided by the cubed photon energy before they are compared with $W_p$. A spectrum recorded as power contains one more factor of the photon energy and should be divided by the fourth power.

At 300~K a thermalized exciton in the stated dot is not confined to the lowest level. If the Coulomb interaction is again left out, the three $p$ orbitals of a carrier have, relative to the $s$ level, the thermal population $3e^{-\Delta/k_BT}$, which is 0.20 for the electron and 0.16 for the hole. The single-level weights omit these states.

\subsection{Use for real dots}

Epitaxial CdSe dots can be flattened, strained and partly intermixed with the barrier, whereas the example is a sphere in a uniform medium. Its radii were assumed: the hole radius is small enough that the hole level spacing exceeds the LO quantum, and the electron radius is twice as large so that $S$ is not small. The barrier has a different LO energy, roughly 31~meV in ZnSe, and the interfaces add modes of their own. These effects, piezoelectric coupling and anisotropic masses have not been sized. The single-level value 0.68 at 300~K is therefore an illustration of the formula and not a prediction for CdSe dots in ZnSe. Two assumptions are known to matter: the radii, which fix $S$, and the single exciton level, for which the lowest-order mixing without Coulomb interaction is 0.18 at these radii and 300~K.

To apply the result, compute $n$ from the temperature and the LO quantum, obtain $S$ from the electron and hole densities of the actual dot through the sum of $M_q^2|\rho_{\mathbf q}|^2/(\hbar\Omega)^2$ over $\mathbf q$, and evaluate $W_0$ with a scaled Bessel function. Equation (\ref{eq:spolar}) is the value of this sum for Gaussian densities. It is unreliable when the two radii are nearly equal, because small differences in shape then decide $S$. A measured low-temperature sideband ratio equals $S$ only in the single-level model, because higher $s$ levels also contribute to the sideband when $a_e\ne a_h$. For the example radii, lowest order with all harmonic levels and no Coulomb interaction gives a ratio of about 0.28 instead of 0.198, although $P_{\rm mix}$ is only 0.043, so a small $P_{\rm mix}$ does not by itself secure the single-level weights. Then check three conditions: the widths from acoustic phonons and from level mixing are small against $\hbar\Omega/2$, $P_{\rm mix}$ is small against one, and the measured quantity is the area of the whole zero-phonon band. The numerical output lists the values for the example.

\section*{Numbers as computed}
\begin{verbatim}
largest line-weight error, formula vs diagonalization: 3.9e-16
hot test S=1, n=100: level sum 0.02809, limit 0.02821
S=1.2, n=0.8: W0 = 0.19567
  narrow continuum, band area = 0.19567
  400 distinct modes, sharp line = 0.04439
  exp(-S(2n+1)) = 0.04416
LO quantum = 26.0 meV
a_e = 3.0 nm, a_h = 1.5 nm
eps_inf = 6.2, eps_static = 9.6
1/eps_inf - 1/eps_static = 0.05712
e^2/(4 pi eps0) = 1.43996 eV nm
length bracket = 0.15673 1/nm
relaxation energy = 5.143 meV
Huang-Rhys factor S = 0.1978
T = 10 K: n = 7.881e-14, Bessel argument = 1.111e-07
  exp factor = 0.8205, I0 = 1.0000, W0 = 0.8205
T = 77 K: n = 0.02028, Bessel argument = 0.0569
  exp factor = 0.8140, I0 = 1.0008, W0 = 0.8146
T = 300 K: n = 0.5767, Bessel argument = 0.3773
  exp factor = 0.6531, I0 = 1.0359, W0 = 0.6766
300 K: W(+1) = 0.2074, W(-1) = 0.0758
300 K: pedestal part of W0 if mode has width = 0.0234
density = 5700 kg/m^3, sound speed = 3700 m/s
band-edge shifts: c -2.0 eV, v 1.0 eV
acoustic exponent: 10 K 0.0784, 300 K 2.0947
acoustic sharp fraction: 10 K 0.9246, 300 K 0.1231
acoustic rms width at 300 K = 1.584 meV
half LO quantum = 13.0 meV
masses: electron 0.12, hole 0.45 m_e
s-p gaps: electron 70.6, hole 75.3 meV
s-p couplings: electron 6.88, hole 9.74 meV
p-state mixing at 10 K: electron 0.0153, hole 0.0277, sum 0.0430
p-state mixing at 77 K: electron 0.0170, hole 0.0307, sum 0.0477
p-state mixing at 300 K: electron 0.0654, hole 0.1113, sum 0.1767
line energy = 2.30 eV
300 K emission fraction with cubic factor = 0.6810
\end{verbatim}
